# Oxide Area and Maximum Operating Voltage at Fixed Breakdown Lifetime: a program that tests the result

```python
# Result under test: the maximum gate voltage of an oxide at fixed lifetime t
# and failure fraction F varies with oxide area A as A**(-1/(n*beta)):
#   V_max = V0 * [(eta0/t) * (h*A0/A)**(1/beta)]**(1/n),  h = -ln(1-F)
# beta: Weibull slope; n: lifetime voltage exponent (lifetime ~ V**-n);
# eta0: 63.2 % lifetime of reference area A0 at stress voltage V0.
# Independent road: a percolation model of columns of cells that fill with
# defects, calibrated only at the stress point and solved numerically.
# Units: V, s, cm^2, K, eV, nm.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# Rough typical values for a 2 nm SiO2 gate oxide
thickness_nm = 2.0
temperature = 398.0
beta, n = 1.4, 44.0
V0, eta0, A0 = 3.0, 1000.0, 1e-4
A_chip, F_target = 0.1, 1e-4
t_life = 10 * const.Julian_year
h = -np.log1p(-F_target)
area_ratio = A_chip / A0
ideal_exponent = -1 / (n * beta)


def vmax_formula(area, slope=beta, power=n):
    return V0 * ((eta0 / t_life) * (h * A0 / area)**(1 / slope))**(1 / power)


def solve_voltage(fraction, area, target=F_target):
    """Voltage at which fraction(V, area) reaches the target."""
    return brentq(lambda V: np.log(fraction(V, area) / target),
                  0.8, 3.3, xtol=1e-13, rtol=1e-13)


def local_exponent(fraction, area, target=F_target):
    """Central difference of ln V_max with respect to ln area."""
    step = 0.02
    up = solve_voltage(fraction, area * np.exp(step), target)
    down = solve_voltage(fraction, area * np.exp(-step), target)
    return np.log(up / down) / (2 * step)


# Percolation model: m cells per column, defect growth power alpha
m_cells, alpha = 2, 0.7
cell_nm = 1.0
cell_area = (cell_nm * 1e-7)**2


def cell_fraction(time, tau, area):
    defect_probability = -np.expm1(-(time / tau)**alpha)
    log_survival = area / cell_area * np.log1p(-defect_probability**m_cells)
    return -np.expm1(log_survival)


log_tau0 = brentq(lambda y: cell_fraction(eta0, np.exp(y), A0)
                  - (1 - np.exp(-1)), np.log(1e7), np.log(1e14), xtol=1e-13)
tau0 = np.exp(log_tau0)


def cell_model(V, area, time=t_life):
    return cell_fraction(time, tau0 * (V / V0)**(-n), area)


# Monte Carlo: a column breaks when its last cell fills, a device when its
# first column breaks; checks the area law and beta = m*alpha
rng = np.random.default_rng(7)


def simulated_log_lifetimes(columns, devices=4000, chunk=200):
    first = []
    for _ in range(devices // chunk):
        u = rng.random((chunk, columns, m_cells))
        first.append(np.maximum(u[:, :, 0], u[:, :, 1]).min(axis=1))
    u = np.concatenate(first)
    return np.log(-np.log1p(-u)) / alpha


log_small = simulated_log_lifetimes(400)
log_large = simulated_log_lifetimes(6400)
mc_shift = log_small.mean() - log_large.mean()
weibull_shift = np.log(16) / beta
# four standard errors (0.08) plus the finite-defect-density bias (0.03)
assert abs(mc_shift - weibull_shift) < 0.11
mc_beta = np.pi / (np.sqrt(6) * log_large.std())
# four standard errors of the sample deviation are about 7 %
assert abs(mc_beta / (m_cells * alpha) - 1) < 0.07

# Main result against the percolation model over five decades of area
for area in (1e-5, 1e-4, 1e-3, 1e-2, 1e-1, 1.0):
    assert abs(solve_voltage(cell_model, area) / vmax_formula(area) - 1) < 1e-5
V_test, V_chip = vmax_formula(A0), vmax_formula(A_chip)
V_chip_cells = solve_voltage(cell_model, A_chip)
exponent_cells = local_exponent(cell_model, A_chip)
assert abs(exponent_cells / ideal_exponent - 1) < 1e-4

# Penalty when the chip runs at the voltage allowed for the test area
F_wrong = 1 - (1 - F_target)**area_ratio
F_wrong_cells = cell_model(V_test, A_chip)
assert abs(F_wrong_cells / F_wrong - 1) < 1e-3
t_wrong = t_life * area_ratio**(-1 / beta)
t_wrong_cells = np.exp(brentq(
    lambda y: np.log(cell_model(V_test, A_chip, np.exp(y)) / F_target),
    np.log(1e3), np.log(t_life), xtol=1e-12))
assert abs(t_wrong_cells / t_wrong - 1) < 1e-3

# Very small device: cell defect probability is no longer small
tiny_area = (10e-7)**2
exponent_tiny = local_exponent(cell_model, tiny_area, 0.5)
assert exponent_tiny / ideal_exponent > 1.01

# Exponential voltage law with the same slope at the stress voltage
gamma = n / V0


def exponential_model(V, area):
    eta = eta0 * np.exp(-gamma * (V - V0))
    return -np.expm1(-(area / A0) * (t_life / eta)**beta)


V_exp = solve_voltage(exponential_model, A_chip)
V_exp_formula = V0 - np.log(t_life / eta0
                            * (area_ratio / h)**(1 / beta)) / gamma
assert abs(V_exp - V_exp_formula) < 1e-9
exponent_exp = local_exponent(exponential_model, A_chip)
assert abs(exponent_exp * beta * gamma * V_exp + 1) < 1e-4
exp_decade = (solve_voltage(exponential_model, 10 * A0)
              - solve_voltage(exponential_model, A0))
assert abs(exp_decade + np.log(10) / (gamma * beta)) < 1e-9

# Chip-to-chip thickness spread: lognormal lifetime factor of width s
sigma_nm, nm_per_decade = 0.04, 0.2
s = np.log(10) * sigma_nm / nm_per_decade
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()


def spread_model(V, area):
    eta = eta0 * (V / V0)**(-n) * np.exp(s * nodes)
    return weights @ -np.expm1(-(area / A0) * (t_life / eta)**beta)


V_spread = solve_voltage(spread_model, A_chip)
assert abs(V_spread / (V_chip * np.exp(-beta * s**2 / (2 * n))) - 1) < 1e-5
for target in (F_target, 0.3):
    assert abs(local_exponent(spread_model, A_chip, target)
               / ideal_exponent - 1) < 1e-6

# Early-failure tail: second hazard with a smaller slope
tail_beta, tail_weight = 0.5, 1e-4


def tail_model(V, area):
    x = t_life / (eta0 * (V / V0)**(-n))
    return -np.expm1(-(area / A0) * (x**beta + tail_weight * x**tail_beta))


V_tail = solve_voltage(tail_model, A_chip)
exponent_tail = local_exponent(tail_model, A_chip)
x_tail = t_life / eta0 * (V_tail / V0)**n
main_part, tail_part = x_tail**beta, tail_weight * x_tail**tail_beta
beta_mean = ((beta * main_part + tail_beta * tail_part)
             / (main_part + tail_part))
assert abs(exponent_tail * n * beta_mean + 1) < 1e-3
tail_seen = 1 - np.exp(-50 * tail_weight)

# Temperature of use, series resistance in the stress test, leakage in use
E_act, T_cool = 0.6, 358.0
k_eV = const.k / const.e
cool_factor = np.exp(E_act / k_eV * (1 / T_cool - 1 / temperature))
V_cool = V_chip * cool_factor**(1 / n)
J_stress, R_series, J_use = 50.0, 5.0, 1.0
drop = J_stress * A0 * R_series
V_series = V_chip * (V0 - drop) / V0
I_use = J_use * A_chip


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Oxide thickness", thickness_nm, "nm")
show("Temperature", temperature, "K")
show("Weibull slope beta", beta)
show("Voltage exponent n", n)
show("Stress voltage V0", V0, "V")
show("63.2 % lifetime eta0 at V0", eta0, "s")
show("Test area A0", A0, "cm^2")
show("Chip gate area", A_chip, "cm^2")
show("Target failure fraction", F_target)
show("Target lifetime (10 years)", t_life, "s", ".5g")
show("h = -ln(1-F)", h, "", ".6g")
show("Area exponent -1/(n beta)", ideal_exponent, "", ".6f")
show("Area exponent, cell model", exponent_cells, "", ".6f")
show("V_max, test area", V_test, "V", ".4f")
show("V_max, chip", V_chip, "V", ".4f")
show("V_max, chip, cell model", V_chip_cells, "V", ".4f")
show("V_max ratio chip/test", V_chip / V_test, "", ".4f")
show("V_max factor per decade of area", 10**ideal_exponent, "", ".4f")
show("Chip V_max / thickness", V_chip / thickness_nm * 10, "MV/cm", ".2f")
show("Chip failure fraction at test-area V_max", F_wrong, "", ".4f")
show("Same, cell model", F_wrong_cells, "", ".4f")
show("Chip time to target F at that voltage",
     t_wrong / const.Julian_year, "years", ".4f")
show("Lifetime shrink factor", t_life / t_wrong, "", ".1f")
show("Monte Carlo ln-lifetime shift, area x16", mc_shift, "", ".3f")
show("Weibull ln-lifetime shift, area x16", weibull_shift, "", ".3f")
show("Monte Carlo Weibull slope (m=2, alpha=0.7)", mc_beta, "", ".3f")
show("Exponent, 10 nm x 10 nm device, F=0.5", exponent_tiny, "", ".6f")
show("Exponential law gamma", gamma, "1/V", ".3f")
show("Exponential law: chip V_max", V_exp, "V", ".4f")
show("Exponential law: local area exponent", exponent_exp, "", ".6f")
show("Exponential law: shift per decade", exp_decade * 1e3, "mV", ".1f")
show("Chip V_max if beta=1.3", vmax_formula(A_chip, 1.3), "V", ".4f")
show("Chip V_max if beta=1.5", vmax_formula(A_chip, 1.5), "V", ".4f")
show("Chip V_max if n=40", vmax_formula(A_chip, beta, 40.0), "V", ".4f")
show("Chip V_max if n=48", vmax_formula(A_chip, beta, 48.0), "V", ".4f")
show("Tail slope", tail_beta)
show("Tail hazard of test device at eta0", tail_weight)
show("Chance that 50 test devices show the tail", tail_seen, "", ".4f")
show("With tail: chip V_max", V_tail, "V", ".4f")
show("With tail: hazard-weighted slope", beta_mean, "", ".3f")
show("With tail: local area exponent", exponent_tail, "", ".5f")
show("Thickness spread (rough)", sigma_nm, "nm")
show("Thickness per lifetime decade (rough)", nm_per_decade, "nm")
show("Lognormal width s", s, "", ".3f")
show("V_max shift, thickness spread", (V_spread - V_chip) * 1e3, "mV", ".1f")
show("Activation energy (rough)", E_act, "eV")
show("Cooler use temperature", T_cool, "K")
show("Lifetime factor when cooler", cool_factor, "", ".2f")
show("V_max shift when cooler", (V_cool - V_chip) * 1e3, "mV", ".1f")
show("Tunnel current density in stress (rough)", J_stress, "A/cm^2")
show("Series resistance in stress test", R_series, "ohm")
show("Voltage drop in stress test", drop * 1e3, "mV", ".1f")
show("V_max shift, series drop", (V_series - V_chip) * 1e3, "mV", ".1f")
show("Tunnel current density in use (rough)", J_use, "A/cm^2")
show("Chip gate leakage in use", I_use, "A", ".2f")
show("Chip leakage power in use", I_use * V_chip, "W", ".2f")
print("PASS")
```

It prints:

```
Oxide thickness: 2 nm
Temperature: 398 K
Weibull slope beta: 1.4
Voltage exponent n: 44
Stress voltage V0: 3 V
63.2 % lifetime eta0 at V0: 1000 s
Test area A0: 0.0001 cm^2
Chip gate area: 0.1 cm^2
Target failure fraction: 0.0001
Target lifetime (10 years): 3.1558e+08 s
h = -ln(1-F): 0.000100005
Area exponent -1/(n beta): -0.016234
Area exponent, cell model: -0.016234
V_max, test area: 1.9373 V
V_max, chip: 1.7318 V
V_max, chip, cell model: 1.7318 V
V_max ratio chip/test: 0.8939
V_max factor per decade of area: 0.9633
Chip V_max / thickness: 8.66 MV/cm
Chip failure fraction at test-area V_max: 0.0952
Same, cell model: 0.0952
Chip time to target F at that voltage: 0.0720 years
Lifetime shrink factor: 138.9
Monte Carlo ln-lifetime shift, area x16: 1.996
Weibull ln-lifetime shift, area x16: 1.980
Monte Carlo Weibull slope (m=2, alpha=0.7): 1.397
Exponent, 10 nm x 10 nm device, F=0.5: -0.016900
Exponential law gamma: 14.667 1/V
Exponential law: chip V_max: 1.3517 V
Exponential law: local area exponent: -0.036030
Exponential law: shift per decade: -112.1 mV
Chip V_max if beta=1.3: 1.6973 V
Chip V_max if beta=1.5: 1.7623 V
Chip V_max if n=40: 1.6392 V
Chip V_max if n=48: 1.8130 V
Tail slope: 0.5
Tail hazard of test device at eta0: 0.0001
Chance that 50 test devices show the tail: 0.0050
With tail: chip V_max: 1.6408 V
With tail: hazard-weighted slope: 0.532
With tail: local area exponent: -0.04269
Thickness spread (rough): 0.04 nm
Thickness per lifetime decade (rough): 0.2 nm
Lognormal width s: 0.461
V_max shift, thickness spread: -5.8 mV
Activation energy (rough): 0.6 eV
Cooler use temperature: 358 K
Lifetime factor when cooler: 7.06
V_max shift when cooler: 78.7 mV
Tunnel current density in stress (rough): 50 A/cm^2
Series resistance in stress test: 5 ohm
Voltage drop in stress test: 25.0 mV
V_max shift, series drop: -14.4 mV
Tunnel current density in use (rough): 1 A/cm^2
Chip gate leakage in use: 0.10 A
Chip leakage power in use: 0.17 W
PASS
```
